# Pair-breaking frequency of a niobium line in weak-coupling BCS theory

## Problem

A superconducting niobium interconnect has a transition temperature $T_c=9.2$ K. At zero temperature a weak electromagnetic signal is absorbed by the metal once its photons can break Cooper pairs. Treat the niobium as an isotropic, weak-coupling BCS superconductor.

(a) Starting from an attraction between electrons in the paired states $(\mathbf k\uparrow,-\mathbf k\downarrow)$, derive the equation for the gap $\Delta(T)$.

(b) Find the ratio of the zero-temperature gap $\Delta_0$ to $k_BT_c$.

(c) Find the lowest photon energy that is absorbed at zero temperature, and how the absorption begins there.

(d) Calculate the corresponding frequency for the niobium line.

(e) Estimate how far the finite cutoff of the attraction, use at 4.2 K, gap anisotropy and strong coupling move this frequency.

The algebra is in atomic units, so $\hbar=1$ and $h=2\pi$; $k_B$ is kept. Numerical energies are in meV.

## Solution

### (a) The gap equation

Let $\xi_k$ be the energy of a band state measured from the Fermi level. The operator $b_k=c_{-k\downarrow}c_{k\uparrow}$ removes a pair. The model Hamiltonian is

$$H=\sum_k \xi_k(n_{k\uparrow}+n_{-k\downarrow})-V\sum_{k,k'}b_k^\dagger b_{k'} ,$$

where $V>0$ is an attraction that acts for $|\xi_k|<\omega_c$. The mean-field approximation writes $b_k=\langle b_k\rangle+\delta b_k$ and drops products of two fluctuations. With the phase chosen to make the averages real, define

$$\Delta=V\sum_k\langle b_k\rangle .$$

Apart from a constant, the Hamiltonian becomes a sum of independent terms, one for each pair of states:

$$H_k=\xi_k(n_{k\uparrow}+n_{-k\downarrow})-\Delta(b_k^\dagger+b_k).$$

Each term acts on four states: empty, doubly occupied, and two singly occupied. A singly occupied state has energy $\xi$, because $b$ and $b^\dagger$ both give zero on it. The empty and doubly occupied states are mixed by the matrix

$$\begin{pmatrix}0&-\Delta\\-\Delta&2\xi\end{pmatrix}.$$

Its eigenvalues obey $\lambda^2-2\xi\lambda-\Delta^2=0$, so

$$\lambda=\xi\pm E,\qquad E=\sqrt{\xi^2+\Delta^2}.$$

Measured from the lowest level $\xi-E$, the four energies are $0,E,E,2E$. A singly occupied pair therefore costs $E$: it contains one quasiparticle.

Write the lowest state as $(u+vb^\dagger)|0\rangle$. The first row of the eigenvalue equation gives $-\Delta v=(\xi-E)u$. Together with $u^2+v^2=1$ this yields

$$u^2=\tfrac12\left(1+\frac{\xi}{E}\right),\qquad v^2=\tfrac12\left(1-\frac{\xi}{E}\right),\qquad uv=\frac{\Delta}{2E}.$$

The average of $b$ is $uv$ in the lowest state, zero in the two singly occupied states and $-uv$ in the highest state. With $\beta=1/(k_BT)$, the thermal average is

$$\langle b\rangle=\frac{\Delta}{2E}\,\frac{1-e^{-2\beta E}}{1+2e^{-\beta E}+e^{-2\beta E}}
=\frac{\Delta}{2E}\,\frac{1-e^{-\beta E}}{1+e^{-\beta E}}
=\frac{\Delta}{2E}\tanh\frac{E}{2k_BT}.$$

The second form follows because the denominator is $(1+e^{-\beta E})^2$.

Insert this average in the definition of $\Delta$ and divide by $\Delta$. Take the density of states per spin, $N_0$, as constant over the range of the attraction. The sum becomes $N_0\int_{-\omega_c}^{\omega_c}d\xi$. The integrand is even, so the factor 2 from the two halves cancels the $1/2$:

$$\frac{1}{N_0V}=\int_0^{\omega_c}\frac{d\xi}{E}\tanh\frac{E}{2k_BT}.\tag{1}$$

The right side falls when either $\Delta$ or $T$ rises. As $T$ increases, $\Delta$ must therefore decrease to keep the integral fixed, and it reaches zero continuously at $T_c$.

### (b) The gap ratio

At $T=0$ the hyperbolic tangent is 1, and

$$\frac1{N_0V}=\int_0^{\omega_c}\frac{d\xi}{\sqrt{\xi^2+\Delta_0^2}}
=\operatorname{arsinh}\frac{\omega_c}{\Delta_0}\simeq\ln\frac{2\omega_c}{\Delta_0}.\tag{2}$$

The last form uses weak coupling, $\omega_c\gg\Delta_0$.

At $T_c$ the gap vanishes and $E=|\xi|$. With $x=\xi/(2k_BT_c)$, equation (1) becomes

$$\frac1{N_0V}=I(X)=\int_0^X\frac{\tanh x}{x}\,dx,\qquad X=\frac{\omega_c}{2k_BT_c}.$$

The value of $I(X)$ for large $X$ is needed, including its constant term. The product formula $\cosh x=\prod_{n\ge0}(1+x^2/a_n^2)$, with $a_n=\pi(n+\tfrac12)$, has the logarithmic derivative

$$\tanh x=\sum_{n=0}^{\infty}\frac{2x}{x^2+a_n^2}.$$

Dividing by $x$ and integrating each term gives

$$I(X)=\sum_{n=0}^{\infty}\frac{2}{a_n}\arctan\frac{X}{a_n}.$$

Choose $X=\pi N$ with $N$ a large integer, and set $t_n=a_n/X=(n+\tfrac12)/N$. For $n<N$ use $\arctan(1/t)=\pi/2-\arctan t$. Since $\pi/a_n=1/(n+\tfrac12)$ and $2/a_n=2/(\pi Nt_n)$,

$$I=\sum_{n=0}^{N-1}\frac1{n+\frac12}
-\frac{2}{\pi N}\sum_{n=0}^{N-1}\frac{\arctan t_n}{t_n}
+\frac{2}{\pi N}\sum_{n=N}^{\infty}\frac{\arctan(1/t_n)}{t_n}.$$

The points $t_n$ are the midpoints of intervals of width $1/N$, so for large $N$ the last two sums become integrals. In the second of these, put $s=1/t$:

$$\int_1^\infty\frac{\arctan(1/t)}{t}\,dt=\int_0^1\frac{\arctan s}{s}\,ds .$$

The two integrals are equal and enter with opposite signs, so they cancel. What remains is a sum over odd denominators. In terms of $H_M=\sum_{j=1}^M1/j\simeq\ln M+\gamma$, where $\gamma=0.57722$ is Euler's constant,

$$\sum_{n=0}^{N-1}\frac1{n+\frac12}=2\left(H_{2N}-\tfrac12H_N\right)
\simeq2\ln(2N)+2\gamma-\ln N-\gamma=\ln(4N)+\gamma .$$

For $N=40$, direct integration gives $I=5.65239$, the finite sum gives 5.65242, and $\ln(4N)+\gamma$ gives 5.65239.

Between $X=\pi N$ and $X=\pi(N+1)$ the integral grows by less than $\ln[(N+1)/N]$, which tends to zero. The result therefore holds for any large $X$:

$$I(X)\simeq\ln\frac{4X}{\pi}+\gamma=\ln\frac{2e^{\gamma}\omega_c}{\pi k_BT_c}.\tag{3}$$

Expressions (2) and (3) both equal $1/(N_0V)$. Equating their arguments removes the coupling and the cutoff together:

$$\frac{2\omega_c}{\Delta_0}=\frac{2e^\gamma\omega_c}{\pi k_BT_c}
\quad\Longrightarrow\quad
\boxed{\Delta_0=\pi e^{-\gamma}k_BT_c=1.764\,k_BT_c}.\tag{4}$$

This is why the transition temperature is the one material property needed in this limit.

### (c) The absorption threshold

A photon acts on the electrons through a one-body operator containing terms such as $c^\dagger_{k'\uparrow}c_{k\uparrow}$. Such a term moves one electron from the pair of states $k$ to the pair of states $k'$. Acting on the ground state, it leaves both singly occupied. By part (a), the cost is

$$E+E'\ge2\Delta_0 .$$

Breaking a pair thus takes $2\Delta_0$, not $\Delta_0$, because two quasiparticles are made.

The same final state is also reached by $c^\dagger_{-k\downarrow}c_{-k'\downarrow}$. The current is odd under time reversal, so this term enters with the opposite sign. The first term takes the electron from the occupied part of pair $k$ and needs $k'$ empty, which gives $u'v$. The second gives $uv'$ with the relative minus sign. The squared amplitude, apart from the matrix element of the current, is

$$(u'v-uv')^2=u'^2v^2+u^2v'^2-2uvu'v'
=\frac12\left[1-\frac{\xi\xi'+\Delta_0^2}{EE'}\right].$$

It vanishes at the edge, where $\xi=\xi'=0$, but not just above it. For $\xi'=-\xi$, for instance, it equals $\xi^2/E^2$. The threshold is therefore $2\Delta_0$, and the absorption starts there from zero.

The initial slope follows for a disordered film, where scattering supplies the momentum and the current matrix element may be taken as constant over these small energies. Let the photon energy be $2\Delta_0+\varepsilon$ with $\varepsilon\ll\Delta_0$. Near the edge,

$$E+E'\simeq2\Delta_0+\frac{\xi^2+\xi'^2}{2\Delta_0},\qquad
(u'v-uv')^2\simeq\frac{(\xi-\xi')^2}{4\Delta_0^2}.$$

Final states with energy up to $2\Delta_0+\varepsilon$ fill a disc of area $2\pi\Delta_0\varepsilon$ in the $(\xi,\xi')$ plane, so their density in energy is $2\pi\Delta_0$. On the rim of the disc $\xi^2+\xi'^2=2\Delta_0\varepsilon$, and the average of $\xi\xi'$ is zero. The mean squared amplitude is then $\varepsilon/(2\Delta_0)$, and the product with the density is $\pi\varepsilon$.

In the normal metal the squared amplitude is 1 when $\xi$ and $\xi'$ have opposite signs and 0 otherwise. The condition $|\xi|+|\xi'|=\omega$ then gives a density $2\omega\simeq4\Delta_0$. Relative to the normal metal at the same frequency and field, the absorption is

$$\frac{\pi\varepsilon}{4\Delta_0}.$$

The absorption rises linearly from the threshold; it does not jump to the normal-state value. The linear form is about 6 % too high at $\varepsilon=0.1\Delta_0$ and about 30 % too high at $\varepsilon=0.5\Delta_0$. It is a ratio of conductivities, taken at the same field inside the metal. In a line thicker than the penetration depth that field is itself set by the screening. The surface resistance then also starts linearly from zero, but at about $0.56\,\varepsilon/\Delta_0$ of its normal-state value in the same disordered limit.

### (d) The frequency

A photon of frequency $f$ has energy $hf=2\pi f$ in atomic units. Setting this equal to $2\Delta_0$ and using (4),

$$f=\frac{2\Delta_0}{2\pi}=e^{-\gamma}k_BT_c
\qquad\text{or, with }\hbar\text{ restored,}\qquad
f=\frac{e^{-\gamma}k_BT_c}{\hbar}.$$

For the niobium line $k_BT_c=0.7928$ meV, so

$$\Delta_0=1.7639\times0.7928\ \text{meV}=1.398\ \text{meV},\qquad 2\Delta_0=2.797\ \text{meV}.$$

The factor $e^{-\gamma}k_B/\hbar$ is 73.51 GHz/K, and therefore

$$f=73.51\ \text{GHz/K}\times9.2\ \text{K}=676\ \text{GHz},$$

which is near 680 GHz. Within this theory, a film whose transition temperature is lower by 0.1 K has its threshold lower by about 7 GHz.

### (e) What the estimate leaves out

**Finite cutoff.** Take $\omega_c=24$ meV, a rough phonon energy scale for niobium; then $N_0V=0.283$. The next term of (2) is

$$\operatorname{arsinh}\frac{\omega_c}{\Delta_0}\simeq\ln\frac{2\omega_c}{\Delta_0}+\frac{\Delta_0^2}{4\omega_c^2}.$$

At fixed $T_c$ the left side is fixed, so the gap rises by the fraction $\Delta_0^2/(4\omega_c^2)=(1.398/48)^2$, or 0.085 %. This is negligible here.

**Use at 4.2 K.** Solving (1) at this temperature gives $\Delta=0.9715\,\Delta_0$ and a gap frequency of 657 GHz. Pair breaking still begins at $2\Delta(T)$, but this is no longer the lowest photon energy absorbed. The probability that a quasiparticle state at the gap edge is occupied is $1/(e^{\Delta/k_BT}+1)=0.023$. Quasiparticles already present can absorb photons of energy below $2\Delta$, so the line has some loss at lower frequencies too.

**Anisotropy.** In a clean crystal the gap can vary over the Fermi surface. As a simple model, replace $V$ by $Vss'$, where half the states have $s=0.95$ and half have $s=1.05$. This 5 % spread is an assumed size. The gap on each group is $s\Delta$, and the gap equation acquires the weight $s^2$. Comparing $T=0$ with $T_c$ as before,

$$\ln\frac{\Delta}{\Delta_0}=-\frac{\langle s^2\ln s\rangle}{\langle s^2\rangle}\simeq-\frac32(0.05)^2=-0.004 .$$

The lowest threshold creates both quasiparticles in the group with the smaller gap. It changes by the factor $0.95\times0.996$, which lowers it by 5.4 % to 640 GHz. Scattering between the groups, absent from this model, tends to average the gaps in a disordered film.

**Strong coupling.** BCS theory replaces the phonon-mediated attraction by a constant. The Eliashberg equations keep its dependence on frequency. They are taken here as the more complete theory and are not derived. For one phonon energy $\Omega$, with $\omega_n=\pi k_BT(2n+1)$ and $\lambda_{nm}=\lambda\Omega^2/[\Omega^2+(\omega_n-\omega_m)^2]$, they read

$$Z_n=1+\frac{\pi k_BT}{\omega_n}\sum_m\frac{\lambda_{nm}\,\omega_m}{\sqrt{\omega_m^2+\Delta_m^2}},\qquad
Z_n\Delta_n=\pi k_BT\sum_m\frac{(\lambda_{nm}-\mu^*)\,\Delta_m}{\sqrt{\omega_m^2+\Delta_m^2}}.$$

Here $\mu^*=0.13$ represents the Coulomb repulsion, with the sums cut off near $8\Omega$. The coupling $\lambda$ is adjusted in each case to hold $T_c$ at 9.2 K. The gap edge is found by continuing a low-temperature solution to real frequency.

| $\Omega$ (meV) | $2\Delta_0/k_BT_c$ | $f$ (GHz) | change from BCS |
|---:|---:|---:|---:|
| 13 | 3.83 | 734 | +8.6 % |
| 17 | 3.73 | 714 | +5.6 % |
| 65 | 3.55 | 681 | +0.6 % |

The first two rows use rough phonon energies for niobium. The third uses an artificially stiff phonon, and its ratio lies close to the BCS value of 3.53, as it should when $k_BT_c\ll\Omega$. Niobium has a broad phonon spectrum, so the first two rows show the size of the correction and do not predict a particular film.

**The real line.** Bulk niobium has a transition temperature near 9.2 K, and its measured gap ratio is roughly 3.8, above the weak-coupling value. The assumption that fails most clearly is therefore weak coupling. In the estimates above it moves the threshold up by about 40 to 60 GHz, while warming to 4.2 K moves it down by about 20 GHz. The figure of 676 GHz is a sound first estimate at the level of about ten per cent, but its third digit has no meaning for a real film. It is also not a guaranteed bandwidth: thermal quasiparticles, the surrounding dielectric, and large currents or magnetic fields can limit a line at lower frequencies. For a weak signal in a cold line, the threshold marks where pair breaking adds its own loss, including for those parts of a short pulse's spectrum that lie above it.

## Values computed for the example and the checks

```
Transition temperature: 9.2 K
Euler constant: 0.57722
kB*Tc: 0.7928 meV
Delta0/(kB*Tc), closed form: 1.76388
Delta0/(kB*Tc), numerical root: 1.76388
2*Delta0/(kB*Tc): 3.5278
Delta0: 1.3984 meV
Pair-breaking energy 2*Delta0: 2.7968 meV
Pair-breaking frequency: 676.3 GHz
Frequency per kelvin of Tc: 73.51 GHz/K
Log check, N = 40: integral 5.65239, sum 5.65242, ln(4N)+gamma 5.65239
Rough cutoff energy: 24 meV
Coupling N0*V at this cutoff: 0.283
Gap change from finite cutoff: 0.085 %
Temperature of use: 4.2 K
Gap(T of use)/Delta0: 0.9715
Gap frequency at T of use: 657.0 GHz
Occupation at gap edge, T of use: 0.0229
Assumed gap anisotropy: +/-5 %
Lowest edge with anisotropy: 640.0 GHz
Edge change from anisotropy: -5.4 %
Coulomb parameter mu*: 0.13
Eliashberg, phonon 13 meV: lambda 0.902, 2*Delta0/(kB*Tc) 3.831, f 734 GHz, change 8.6 %
Eliashberg, phonon 17 meV: lambda 0.790, 2*Delta0/(kB*Tc) 3.725, f 714 GHz, change 5.6 %
Eliashberg, phonon 65 meV: lambda 0.505, 2*Delta0/(kB*Tc) 3.550, f 681 GHz, change 0.6 %
```
